# Radiative width, sheet reflection and cavity coupling of a two-dimensional exciton: test program

```python
"""
Radiative width, sheet reflection and cavity coupling of a 2D exciton.

Results under test (atomic units, 4 pi eps0 = 1, time factor exp(-i w t)):
  Gamma0 = 4 pi w0 M^2/(n c);  Gamma_s = Gamma0/cos(theta),
  Gamma_p = Gamma0 cos(theta);  no decay outside the light cone
  r = i(Gamma/2)/(w0 - w - i(gamma + Gamma)/2), t = 1 + r
  g = sqrt(Gamma0 c/(n L)) at a cavity antinode; lossless splitting 2g
Symbols: w0 exciton energy, M^2 squared transition dipole per area,
n refractive index, gamma nonradiative FWHM, L mirror distance,
R mirror reflectance, kappa cavity energy decay rate.
"""
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.linalg import eigh, eig
from scipy.optimize import newton

c = 1 / sc.fine_structure
HARTREE_MEV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
TIME_FS = sc.physical_constants["atomic unit of time"][0] * 1e15

reduced_mass, total_mass = 0.25, 1.0
n = 2.0
eps = n**2
dipole = 1.5
w0 = 0.07
gamma = 1e-4
R = 0.98
theta = np.pi / 3

lam = eps / (2 * reduced_mass)
phi0_sq = 2 / (np.pi * lam**2)
binding = 2 * reduced_mass / eps**2
M = dipole * np.sqrt(phi0_sq)
Gamma0 = 4 * np.pi * w0 * M**2 / (n * c)
k0 = n * w0 / c
L = np.pi * c / (n * w0)
g = np.sqrt(Gamma0 * c / (n * L))
kappa = c / (n * L) * np.log(1 / R)


# --- Envelope: variational diagonalization in r^j exp(-beta r) ---
def coulomb_ground_state(size=7, beta=0.1):
    def integral(p):
        return factorial(p) / (2 * beta)**(p + 1)
    S = np.zeros((size, size))
    H = np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            S[i, j] = 2 * np.pi * integral(i + j + 1)
            kin = beta**2 * integral(i + j + 1)
            kin -= beta * (i + j) * integral(i + j)
            if i * j > 0:
                kin += i * j * integral(i + j - 1)
            H[i, j] = 2 * np.pi * (kin / (2 * reduced_mass)
                                   - integral(i + j) / eps)
    scale = 1 / np.sqrt(np.diag(S))
    energy, vec = eigh(H * np.outer(scale, scale),
                       S * np.outer(scale, scale))
    return energy[0], (scale[0] * vec[0, 0])**2


energy_num, phi0_sq_num = coulomb_ground_state()
assert abs(energy_num / -binding - 1) < 1e-6
assert abs(phi0_sq_num / phi0_sq - 1) < 1e-5


# --- Collective dipole: momentum-space pairs against real space ---
def dipole_sq_per_site_momentum(N, attraction=8.0):
    k = 2 * np.pi * np.arange(N) / N
    band = 4 - 2 * np.cos(k)[:, None] - 2 * np.cos(k)[None, :]
    H = np.diag(band.ravel()) - attraction / N**2
    vec = eigh(H)[1][:, 0]
    return vec.sum()**2 / N**2


def contact_density_real_space(N, attraction=8.0):
    shift = np.roll(np.eye(N), 1, axis=0)
    hop = 2 * np.eye(N) - shift - shift.T
    H = np.kron(hop, np.eye(N)) + np.kron(np.eye(N), hop)
    H[0, 0] -= attraction
    return eigh(H)[1][0, 0]**2


lattice_real = contact_density_real_space(20)
for sites in (12, 18):
    assert abs(dipole_sq_per_site_momentum(sites) / lattice_real - 1) < 1e-4


# --- Decay: explicit evolution into discrete photon modes ---
def survival(K, pol, qz, dq, times):
    q = np.hypot(K, qz)
    w = c * q / n
    projection = qz / q if pol == "p" else np.ones_like(q)
    box = 2 * np.pi / dq
    # sqrt(2): the even combination of +qz and -qz couples to the sheet
    coupling = M * projection * np.sqrt(2 * 2 * np.pi * w / (n**2 * box))
    H = np.diag(np.concatenate(([0.0], w - w0)))
    H[0, 1:] = coupling
    H[1:, 0] = coupling
    energy, vec = eigh(H)
    amp = np.exp(-1j * np.outer(times, energy)) @ vec[0]**2
    return np.abs(amp)**2


def decay_rate(angle, pol, expected):
    dq = n / c * Gamma0 / (5 * np.cos(angle))
    qz = k0 * np.cos(angle) + dq * np.arange(-600, 601)
    times = np.array([1.0, 3.0]) / expected
    P = survival(k0 * np.sin(angle), pol, qz, dq, times)
    return np.log(P[0] / P[1]) / (times[1] - times[0])


Gamma_s, Gamma_p = Gamma0 / np.cos(theta), Gamma0 * np.cos(theta)
rate_0 = decay_rate(0.0, "s", Gamma0)
rate_s = decay_rate(theta, "s", Gamma_s)
rate_p = decay_rate(theta, "p", Gamma_p)
# 1 %: finite photon bandwidth and frequency-dependent coupling
for measured, formula in ((rate_0, Gamma0), (rate_s, Gamma_s),
                          (rate_p, Gamma_p)):
    assert abs(measured / formula - 1) < 0.01

dq_out = k0 / 300
qz_out = dq_out * (np.arange(600) + 0.5)
times_out = np.linspace(0, 3 / Gamma0, 61)
outside = min(survival(1.2 * k0, pol, qz_out, dq_out, times_out).min()
              for pol in ("s", "p"))
assert outside > 0.98


# --- Reflection: uniaxial slab of finite thickness, made thin ---
def susceptibility(w, loss):
    return 2 * w0 * M**2 / (w0**2 - (w + 0.5j * loss)**2)


def slab_response(w, angle, pol, loss, thickness=0.01):
    eps_x = n**2 + 4 * np.pi * susceptibility(w, loss) / thickness
    K = n * w / c * np.sin(angle)
    if pol == "s":
        kz = np.sqrt(eps_x * (w / c)**2 - K**2 + 0j)
        Y0, Y1 = n * np.cos(angle), kz * c / w
    else:
        kz = np.sqrt(eps_x * ((w / c)**2 - K**2 / n**2) + 0j)
        Y0, Y1 = n / np.cos(angle), eps_x * w / (c * kz)
    phase = kz * thickness
    B = np.cos(phase) - 1j * Y0 / Y1 * np.sin(phase)
    C = Y0 * np.cos(phase) - 1j * Y1 * np.sin(phase)
    return (Y0 * B - C) / (Y0 * B + C), 2 * Y0 / (Y0 * B + C)


def sheet_reflection(w, width, loss):
    return 0.5j * width / (w0 - w - 0.5j * (loss + width))


slab_error = 0.0
for angle, pol, width in ((0.0, "s", Gamma0), (theta, "s", Gamma_s),
                          (theta, "p", Gamma_p)):
    for loss in (0.0, gamma):
        for detuning in (-3.0, -0.5, 0.001, 1.0, 3.0):
            w = w0 + detuning * Gamma0
            r_slab, t_slab = slab_response(w, angle, pol, loss)
            r_sheet = sheet_reflection(w, width, loss)
            slab_error = max(slab_error, abs(r_slab - r_sheet),
                             abs(t_slab - 1 - r_sheet))
# error of the resonant approximation is of order detuning/w0
assert slab_error < 5e-3

r_peak = sheet_reflection(w0, Gamma0, gamma)
absorption_peak = 2 * Gamma0 * gamma / (Gamma0 + gamma)**2
r_slab, t_slab = slab_response(w0, 0.0, "s", gamma)
absorption_slab = 1 - abs(r_slab)**2 - abs(t_slab)**2
assert abs(absorption_slab - absorption_peak) < 2e-3


# --- Ideal cavity: finite-element field plus sheet oscillator ---
def cavity_splitting(order, position, elements=240):
    length = order * np.pi * c / (n * w0)
    h = length / elements
    size = elements - 1
    near = np.eye(size, k=1) + np.eye(size, k=-1)
    A = np.zeros((size + 1, size + 1))
    B = np.zeros_like(A)
    A[:size, :size] = c**2 / h * (2 * np.eye(size) - near)
    B[:size, :size] = n**2 * h / 6 * (4 * np.eye(size) + near)
    node = round(position * elements) - 1
    A[size, node] = -2 * w0 * M**2
    A[size, size] = w0**2
    B[node, size] = 4 * np.pi
    B[size, size] = 1
    w = np.sqrt(eig(A, B, right=False).astype(complex)).real
    pair = w[np.argsort(abs(w - w0))[:2]]
    return abs(pair[1] - pair[0])


split_antinode = cavity_splitting(1, 0.5)
split_quarter = cavity_splitting(1, 0.25)
split_third = cavity_splitting(3, 0.5)
# corrections beyond one resonant mode are of second order in g/w0
assert abs(split_antinode / (2 * g) - 1) < 2e-3
assert abs(split_quarter / (2 * g * np.sin(np.pi / 4)) - 1) < 5e-3
assert abs(split_third / (2 * g / np.sqrt(3)) - 1) < 5e-3


# --- Lossy cavity: all reflections between mirrors and sheet ---
def cavity_system(w, reflectance, loss):
    s = -2j * np.pi * w * susceptibility(w, loss) / (n * c)
    r, t = -s / (1 + s), 1 / (1 + s)
    rm = -np.sqrt(reflectance)
    p = np.exp(0.5j * n * w * L / c)
    matrix = np.array([[1, -rm * p, 0, 0],
                       [-r * p, 1, 0, -t * p],
                       [-t * p, 0, 1, -r * p],
                       [0, 0, -rm * p, 1]])
    return matrix, s, p


def cavity_pole(guess, reflectance, loss):
    def condition(w):
        matrix, s, _ = cavity_system(w, reflectance, loss)
        # the factor removes the free-sheet pole of the determinant
        return np.linalg.det(matrix) * (1 + s) / s
    return newton(condition, guess, x1=guess + 1e-6, tol=1e-13,
                  maxiter=100)


root = np.sqrt(g**2 - (kappa - gamma)**2 / 16)
centre = w0 - 0.25j * (kappa + gamma)
upper = cavity_pole(centre + 0.97 * root, R, gamma)
lower = cavity_pole(centre - 0.97 * root, R, gamma)
pole_split = (upper - lower).real
pole_width = -(upper + lower).imag
assert abs(pole_split / (2 * root) - 1) < 5e-3
assert abs(pole_width / ((kappa + gamma) / 2) - 1) < 1e-2

R_weak = 0.04
Gamma_weak = Gamma0 * (1 + np.sqrt(R_weak)) / (1 - np.sqrt(R_weak))
weak_pole = cavity_pole(w0 - 0.49j * Gamma_weak, R_weak, 0.0)
Gamma_weak_num = -2 * weak_pole.imag
assert abs(Gamma_weak_num / Gamma_weak - 1) < 0.01


def transmission(w):
    matrix, _, p = cavity_system(w, R, gamma)
    tm = 1j * np.sqrt(1 - R)
    waves = np.linalg.solve(matrix, np.array([tm, 0, 0, 0]))
    return abs(tm * p * waves[2])**2


freq = w0 + np.linspace(-2 * g, 2 * g, 4001)
spectrum = np.array([transmission(w) for w in freq])
low, high = freq < w0, freq > w0
peak_split = (freq[high][np.argmax(spectrum[high])]
              - freq[low][np.argmax(spectrum[low])])
peak_height = 0.5 * (spectrum[high].max() + spectrum[low].max())
height_formula = (kappa / (kappa + gamma))**2
assert abs(peak_split / (2 * root) - 1) < 0.02
assert abs(peak_height / height_formula - 1) < 0.04


def show(label, value, unit="", fmt=".5g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("reduced mass", reduced_mass, "m_e")
show("total exciton mass", total_mass, "m_e")
show("refractive index n", n)
show("dielectric constant", eps)
show("interband dipole d", dipole, "e bohr")
show("exciton energy w0", w0, "hartree")
show("nonradiative width gamma", gamma, "hartree")
show("speed of light", c, "a.u.", ".6f")
show("envelope decay length", lam, "bohr")
show("binding energy, formula", binding, "hartree", ".7f")
show("binding energy, diagonalized", -energy_num, "hartree", ".7f")
show("phi(0)^2, formula", phi0_sq, "bohr^-2", ".7f")
show("phi(0)^2, diagonalized", phi0_sq_num, "bohr^-2", ".7f")
show("M^2", M**2, "e^2")
show("light-cone edge K", k0, "bohr^-1")
show("exciton kinetic energy at edge", k0**2 / (2 * total_mass), "hartree")
show("Gamma0, formula", Gamma0, "hartree")
show("Gamma0, mode evolution", rate_0, "hartree")
show("Gamma0 converted", Gamma0 * HARTREE_MEV, "meV")
show("radiative lifetime 1/Gamma0", TIME_FS / Gamma0, "fs")
show("angle", np.degrees(theta), "degrees")
show("Gamma_s at angle, formula", Gamma_s, "hartree")
show("Gamma_s at angle, mode evolution", rate_s, "hartree")
show("Gamma_p at angle, formula", Gamma_p, "hartree")
show("Gamma_p at angle, mode evolution", rate_p, "hartree")
show("least survival at sampled times, K = 1.2 edge, to 3/Gamma0", outside)
show("largest slab-sheet amplitude difference", slab_error, "", ".2e")
show("resonant r, real part", r_peak.real)
show("resonant reflectance", abs(r_peak)**2)
show("resonant transmittance", abs(1 + r_peak)**2)
show("resonant absorption, formula", absorption_peak)
show("resonant absorption, slab", absorption_slab)
show("half-wave cavity length", L, "bohr")
show("cavity length converted", L * BOHR_NM, "nm")
show("coupling g", g, "hartree")
show("coupling g converted", g * HARTREE_MEV, "meV")
show("lossless splitting 2g", 2 * g, "hartree")
show("lossless splitting converted", 2 * g * HARTREE_MEV, "meV")
show("finite-element splitting, antinode", split_antinode, "hartree")
show("finite-element splitting, z = L/4", split_quarter, "hartree")
show("finite-element splitting, order 3", split_third, "hartree")
show("ratio g/w0", g / w0)
show("mirror reflectance R", R)
show("cavity decay rate kappa", kappa, "hartree")
show("lossy pole splitting, formula", 2 * root, "hartree")
show("lossy pole splitting, all reflections", pole_split, "hartree")
show("mean polariton FWHM, formula", (kappa + gamma) / 2, "hartree")
show("mean polariton FWHM, poles", pole_width, "hartree")
show("transmission peak splitting", peak_split, "hartree")
show("transmission peak height, formula", height_formula)
show("transmission peak height, spectrum", peak_height)
show("weak-mirror reflectance", R_weak)
show("weak-mirror exciton width, formula", Gamma_weak, "hartree")
show("weak-mirror exciton width, pole", Gamma_weak_num, "hartree")
print("no test failed")
```

Printed output:

```
reduced mass: 0.25 m_e
total exciton mass: 1 m_e
refractive index n: 2
dielectric constant: 4
interband dipole d: 1.5 e bohr
exciton energy w0: 0.07 hartree
nonradiative width gamma: 0.0001 hartree
speed of light: 137.035999 a.u.
envelope decay length: 8 bohr
binding energy, formula: 0.0312500 hartree
binding energy, diagonalized: 0.0312500 hartree
phi(0)^2, formula: 0.0099472 bohr^-2
phi(0)^2, diagonalized: 0.0099472 bohr^-2
M^2: 0.022381 e^2
light-cone edge K: 0.0010216 bohr^-1
exciton kinetic energy at edge: 5.2186e-07 hartree
Gamma0, formula: 7.1833e-05 hartree
Gamma0, mode evolution: 7.2021e-05 hartree
Gamma0 converted: 1.9547 meV
radiative lifetime 1/Gamma0: 336.74 fs
angle: 60 degrees
Gamma_s at angle, formula: 0.00014367 hartree
Gamma_s at angle, mode evolution: 0.00014433 hartree
Gamma_p at angle, formula: 3.5917e-05 hartree
Gamma_p at angle, mode evolution: 3.5951e-05 hartree
least survival at sampled times, K = 1.2 edge, to 3/Gamma0: 0.99315
largest slab-sheet amplitude difference: 4.62e-04
resonant r, real part: -0.41804
resonant reflectance: 0.17476
resonant transmittance: 0.33868
resonant absorption, formula: 0.48657
resonant absorption, slab: 0.48657
half-wave cavity length: 3075.1 bohr
cavity length converted: 162.73 nm
coupling g: 0.0012651 hartree
coupling g converted: 34.426 meV
lossless splitting 2g: 0.0025303 hartree
lossless splitting converted: 68.852 meV
finite-element splitting, antinode: 0.0025299 hartree
finite-element splitting, z = L/4: 0.0017886 hartree
finite-element splitting, order 3: 0.0014605 hartree
ratio g/w0: 0.018073
mirror reflectance R: 0.98
cavity decay rate kappa: 0.00045015 hartree
lossy pole splitting, formula: 0.0025242 hartree
lossy pole splitting, all reflections: 0.0025238 hartree
mean polariton FWHM, formula: 0.00027508 hartree
mean polariton FWHM, poles: 0.0002751 hartree
transmission peak splitting: 0.0025391 hartree
transmission peak height, formula: 0.6695
transmission peak height, spectrum: 0.67069
weak-mirror reflectance: 0.04
weak-mirror exciton width, formula: 0.00010775 hartree
weak-mirror exciton width, pole: 0.00010786 hartree
no test failed
```
